\section*{Thermal width of the size distribution of strained islands}

\section{What must be decided first}

Suppose the free energy $F(N)$ of a strained island of $N$ atoms has been computed, and the spread of island sizes at the growth temperature is wanted. Before any number can be given, one has to decide what is conserved: the number of islands, or only the amount of deposited material. In the first case, if $F$ itself does not change with temperature, the width follows the square root of the temperature closely. In the second the most probable size itself moves with temperature, and the square root is only a low-temperature limit. For the platelets treated below, with $F$ held constant, the temperature exponent of the width at 750 K is 0.50 in one case and 0.38 in the other. A rim energy that softens on heating lowers both, and elastic constants that soften raise both, as the last section shows.

The islands are dilute, coherent with the substrate, round and of fixed height; the substrate is elastically isotropic, and $F$ is first taken as independent of temperature. The algebra contains no $\hbar$ and holds in atomic units or any other consistent set. Numbers are in eV and \AA.

\section{Elastic energy of a flat island}

\textbf{Response of the substrate.} Let the solid fill $z>0$ and let a tangential force per area $f\cos kx$ act on its surface. Try
\begin{equation}
u_x=(A+Bz)e^{-kz}\cos kx,\qquad u_z=(C+Dz)e^{-kz}\sin kx .
\end{equation}
Equilibrium requires $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\!\mathbf u)=0$. In the $x$ component, the terms with and without $z$ give
\begin{equation}
D=-B,\qquad -k(A+C)=(3-4\nu)B .
\end{equation}
The divergence is then $2(1-2\nu)Be^{-kz}\sin kx$, and the $z$ component is satisfied. With shear modulus $G$, zero normal stress at $z=0$ reads $4\nu B+2(-B-kC)=0$, so $kC=-(1-2\nu)B$ and $kA=-2(1-\nu)B$. The shear stress amplitude at the surface is $G(B-kA+kC)=2GB$. The outward normal points along $-z$, so this equals $-f$. With $E=2G(1+\nu)$,
\begin{equation}
A=\frac{(1-\nu)f}{Gk}=\frac{2(1-\nu^2)}{Ek}\,f .
\end{equation}

\textbf{Energy of a disc.} A film under misfit exerts a force $\tau$ per unit length on the substrate along its rim. If $\theta(\mathbf r)$ is 1 under the island and 0 outside, the force density is $-\tau\nabla\theta$. In Fourier space it is parallel to $\mathbf k$, so the response just found applies. The stored energy is half the work of the forces, and the total change is $U=-\frac12\int\mathbf f\cdot\mathbf u\,d^2r$:
\begin{equation}
U=-\Lambda\int\!\frac{d^2k}{(2\pi)^2}\,k\,|\tilde\theta|^2,\qquad \Lambda=\frac{(1-\nu^2)\tau^2}{E}.
\label{eq:U}
\end{equation}
For a disc of radius $R$ whose rim is smeared over a width $a$, $\tilde\theta=2\pi RJ_1(kR)e^{-ka/2}/k$. With $x=kR$ and $s=a/R$,
\begin{equation}
U=-2\pi\Lambda R\,I(s),\qquad I(s)=\int_0^\infty J_1^2(x)e^{-sx}dx .
\end{equation}
The addition theorem gives $J_1^2(x)=\frac1\pi\int_0^\pi J_0(2x\sin\frac\varphi2)\cos\varphi\,d\varphi$, and $\int_0^\infty e^{-sx}J_0(bx)dx=(s^2+b^2)^{-1/2}$. Writing $\cos\varphi=1-2\sin^2\frac\varphi2$,
\begin{equation}
\pi I=\int_0^\pi\!\frac{d\varphi}{\sqrt{s^2+4\sin^2\frac\varphi2}}-\int_0^\pi\!\frac{2\sin^2\frac\varphi2\,d\varphi}{\sqrt{s^2+4\sin^2\frac\varphi2}} .
\end{equation}
For $s\to0$ the second integral tends to $\int_0^\pi\sin\frac\varphi2\,d\varphi=2$. In the first put $\psi=\varphi/2$, $\epsilon=s/2$, and split $1=\cos\psi+(1-\cos\psi)$:
\begin{equation}
\int_0^{\pi/2}\!\frac{d\psi}{\sqrt{\epsilon^2+\sin^2\psi}}\to \operatorname{arsinh}\frac1\epsilon+\int_0^{\pi/2}\!\tan\frac\psi2\,d\psi\to\ln\frac2\epsilon+\ln2=\ln\frac8s .
\end{equation}
Hence $\pi I=\ln(8R/a)-2$ for $a\ll R$.

\textbf{Optimal size.} Let the rim cost $\beta$ per unit length. Terms proportional to $N$ (bulk binding, mean strain energy) shift the chemical potential and nothing else, so they are dropped. Then
\begin{equation}
F=2\pi R\beta-2\Lambda R\left[\ln\frac{8R}a-2\right]=-2\Lambda R\left[1+\ln\frac R{R_0}\right],
\end{equation}
\begin{equation}
R_0=\frac a8\exp\!\left(3+\frac{\pi\beta}\Lambda\right).
\label{eq:R0}
\end{equation}
Since $N\propto R^2$, the energy per atom $e=F/N$ varies as $-[1+\ln(R/R_0)]/R$, whose derivative is $\ln(R/R_0)/R^2$. It is negative below $R_0$ and positive above, so $R_0$ is the minimum of $e$. With $N_0$ the atom number at $R_0$ and $n=N/N_0$,
\begin{equation}
F=-W\sqrt n\left(1+\tfrac12\ln n\right),\qquad W=2\Lambda R_0 .
\end{equation}
$W$ is the energy that the optimal island gains from its rim. Differentiating,
\begin{align}
F'&=-\frac W{N_0}\,n^{-1/2}\left(1+\tfrac14\ln n\right),\label{eq:F1}\\
F''&=\frac W{4N_0^2}\,n^{-3/2}\left(1+\tfrac12\ln n\right).\label{eq:F2}
\end{align}

\section{Which curvature sets the width}

For any $F=Ne$,
\begin{equation}
F'=e+Ne',\qquad F''=2e'+Ne'' .
\end{equation}
At the minimum of $e$ this gives $F'(N_0)=e(N_0)$ and $F''(N_0)=N_0e''(N_0)$. The factor $N_0$ matters: a fluctuation changes the energy of the whole island, not that of one atom.

Let $K_N$ islands have size $N$, on a surface with $M$ sites. For dilute islands the total free energy is
\begin{equation}
\Phi=\sum_N K_NF(N)+k_BT\sum_NK_N\left[\ln\frac{K_N}M-1\right].
\end{equation}
Minimize it with a multiplier $\lambda$ for the number of atoms and $\eta$ for the number of islands:
\begin{equation}
\frac{K_N}M=\exp\!\left[-\frac{F(N)-\lambda N-\eta}{k_BT}\right].
\label{eq:KN}
\end{equation}
If the number of islands is free, $\eta=0$. This is the whole formal difference between the two cases. In both, the sum runs over sizes beyond the barrier that separates islands from small clusters.

\section{Fixed number of islands}

Let the mean size be $N_0$. To leading order $\lambda=F'(N_0)$, the linear term cancels, and with $\xi=N-N_0$
\begin{equation}
F-\lambda N=\text{const}+\tfrac12F''(N_0)\xi^2+\tfrac16F'''(N_0)\xi^3+\dots
\end{equation}
Keeping the quadratic term, and replacing the sum by an integral because $\sigma\gg1$,
\begin{equation}
p_N=\frac{e^{-(N-N_0)^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma},\qquad
\sigma^2=\frac{k_BT}{N_0e''(N_0)} .
\end{equation}
This holds for any $F$ with a smooth minimum of $F/N$, provided $\sigma\gg1$ and $F''$ is positive and nearly constant over a few $\sigma$ around $N_0$. If $F''$ varies only on the scale of $N_0$ itself, as it does for the platelets, the last condition is $\sigma\ll N_0$. For the platelets, (\ref{eq:F2}) gives
\begin{equation}
\sigma=2N_0\sqrt{k_BT/W}.
\label{eq:sigma}
\end{equation}

If the mean size $\bar N$ differs from $N_0$, the same argument holds with $F''(\bar N)$. The optimum is therefore not needed for the $\sqrt T$ law; positive curvature is. By (\ref{eq:F2}) this means $\bar N>e^{-2}N_0$. Below that size a larger island gains more from an extra atom than a smaller one loses, and the population coarsens.

\textbf{Skewness.} Treat the cubic term as small, $p\propto e^{-\xi^2/2\sigma^2}(1-F'''\xi^3/6k_BT)$. Then $\langle\xi\rangle=-3F'''\sigma^4/6k_BT$ and $\langle\xi^3\rangle=-15F'''\sigma^6/6k_BT$, so the third central moment is $\langle\xi^3\rangle-3\langle\xi\rangle\sigma^2=-F'''\sigma^6/k_BT$. The small change of $\lambda$ that restores the mean does not alter this at leading order. From (\ref{eq:F2}), $F'''(N_0)=-F''(N_0)/N_0$, and the skewness is
\begin{equation}
-\frac{F'''\sigma^3}{k_BT}=\frac\sigma{N_0}=2\sqrt{\frac{k_BT}W}.
\end{equation}
In atom number, the tail toward large islands is the longer one. In diameter the sign is reversed: because $R\propto\sqrt N$, the change of variable adds $-\frac32\sigma/N_0$, which leaves a skewness of about $-\frac12\sigma/N_0$.

\textbf{First correction to the width.} Let $\phi=F/k_BT$. A saddle-point integral gives the logarithm of the partition function as its value at the saddle minus $\frac12\ln\phi''$. A small change of a function changes its Legendre transform by the opposite amount, so the effective potential for the mean $m$ is $\Gamma(m)=\phi(m)+\frac12\ln\phi''(m)$, and the variance is $1/\Gamma''$. Here $\ln\phi''=-\frac32\ln n+\ln(1+\frac12\ln n)+\text{const}$, whose second derivative in $n$ at $n=1$ is $\frac32-\frac12-\frac14=\frac34$. Thus
\begin{equation}
\frac1{\text{variance}}=\frac1{\sigma^2}+\frac3{8N_0^2}.
\label{eq:loop}
\end{equation}
The width is reduced by the fraction $\frac3{16}(\sigma/N_0)^2$. As this fraction is proportional to $T$, the exponent $d\ln(\text{width})/d\ln T$ falls below $\frac12$ by the same small amount.

\section{Free number of islands at fixed coverage}

Now $\eta=0$ and $\lambda=\mu$. Let $c_*=K_{N_*}/M$ be the density per site at the peak $N_*=nN_0$, where $F'(N_*)=\mu$. Equation (\ref{eq:KN}) gives
\begin{equation}
k_BT|\ln c_*|=F-N_*F'=-\frac W4\sqrt n\ln n ,
\end{equation}
because the terms $W\sqrt n$ cancel and $-\frac12+\frac14=-\frac14$. Hence
\begin{equation}
\sqrt n\,\ln\frac1n=y,\qquad y=\frac{4k_BT|\ln c_*|}W .
\label{eq:y}
\end{equation}
With $t=\frac12\ln(1/n)$ this is $te^{-t}=y/2$, so $n=\exp[2\mathcal W_0(-y/2)]$, where $\mathcal W_0$ is the principal Lambert function. The width follows from the curvature at the peak,
\begin{equation}
\sigma=2N_0\sqrt{\frac{k_BT}W}\,\frac{n^{3/4}}{\sqrt{1+\frac12\ln n}},
\label{eq:sB}
\end{equation}
and the coverage $q$ (atoms in islands per site) closes the system through $q=\sqrt{2\pi}\,\sigma N_*c_*$.

Since $c_*\ll1$, the peak lies below $N_0$. Dividing the same material into more islands raises the positional entropy, and this is paid for by a less favourable size.

\textbf{Low temperature.} For small $y$, $\ln n\simeq-y$ and $N_*\simeq N_0(1-y)$. The logarithm of the last factor in (\ref{eq:sB}) is $-\frac34y+\frac14y=-\frac12y$. As $\ln c_*$ varies slowly, $dy/d\ln T\simeq y$, and
\begin{equation}
\frac{d\ln\sigma}{d\ln T}\simeq\frac12-\frac y2 .
\end{equation}
The condition for $\sqrt T$ is thus $4k_BT|\ln c_*|\ll W$, which is much stricter than $k_BT\ll W$.

\textbf{Loss of the peak.} The left side of (\ref{eq:y}) is largest at $n=e^{-2}$, where it equals $2/e$. A peak of density $c_*$ therefore requires
\begin{equation}
k_BT|\ln c_*|<\frac W{2e}.
\end{equation}
At the limit $F''$ vanishes, and the Gaussian form fails before it is reached.

\section{Example: InAs platelets on GaAs(001)}

Take platelets two monolayers high, $h=6$ \AA, at 750 K, where $k_BT=0.0646$ eV. Rough typical values are a film biaxial modulus of 0.50 eV/\AA$^3$, misfit 0.07, $E=0.53$ eV/\AA$^3$ and $\nu=0.31$ (the values for the soft [100] direction of GaAs; the last section gives the effect of this choice). The rim width $a=6$ \AA\ and rim energy $\beta=0.060$ eV/\AA\ are chosen. $N$ counts In atoms, each with its As partner, at 16 \AA$^2$ per atom and layer. Then
\begin{align}
\tau&=0.50\times0.07\times6=0.21\ \text{eV/\AA},\\
\Lambda&=(1-0.31^2)\times0.21^2/0.53=0.0752\ \text{eV/\AA},\\
R_0&=0.75\,e^{3+2.51}\simeq185\ \text{\AA},\\
W&=2\times0.0752\times184.7=27.8\ \text{eV}.
\end{align}
The optimal diameter is 37 nm and $N_0=2\pi R_0^2/16\simeq13\,400$. Direct quadrature of $I(s)$, without the expansion in $a/R$, puts $N_0$ 0.6\% lower.

\textbf{Fixed number.} With $W/k_BT=430$, (\ref{eq:sigma}) gives $\sigma=2\times13391/\sqrt{429.8}=1292$ atoms, or 9.6\% of $N_0$. Since $N\propto R^2$, the relative spread of the diameter is half of this: 4.8\%, or 1.8 nm.

As a test, the partition function of 400 islands sharing $400N_0$ atoms was summed numerically without assuming a Gaussian. It gives $\sigma=1288$ atoms. The difference of 0.3\% is accounted for: the constraint on 400 islands contributes a factor $\sqrt{1-1/400}$, or $-0.12\%$, and (\ref{eq:loop}) contributes $-0.17\%$. The computed exponent between 650 and 850 K is 0.498, as (\ref{eq:loop}) predicts. The skewness is 0.0960, against 0.0965 from the formula, and the distribution departs from the Gaussian by at most 2.4\% of the peak height. For a mean size of $0.7N_0$ the sum gives 1087 atoms and the curvature formula 1091.

\textbf{Free number.} At a coverage of 0.02 atoms per site, $\ln c_*=-21.2$ and $y=4\times21.18/429.8=0.197$. The peak lies at $0.80N_0$ and the width is 1162 atoms by explicit summation (1161 by formula). The exponent is 0.38 at 750 K. At a formal 75 K, with $F$ unchanged, $y=0.019$ and the exponent is 0.490, so the approach to $\frac12$ is confirmed. For the 750 K peak density the peak would be lost only at 2800 K, a formal figure far above any growth temperature.

\textbf{Which case applies.} To dissolve, an island must cross the maximum of $F-\lambda N$ at small size. With $\lambda=-W/N_0$, (\ref{eq:F1}) puts it where $1+\frac14\ln n=\sqrt n$, at $n\simeq0.041$. There $R\simeq38$ \AA, still well above $a$. The barrier is 4.5 eV, or $70k_BT$, with a Boltzmann factor near $10^{-30}$. Within this model the number of islands of mean size near $N_0$ is therefore frozen on the time scale of growth, while atoms may still pass between islands if detachment and diffusion are fast enough. The fixed-number result is then the relevant one. The mean size is inherited from nucleation and need not equal $N_0$, but the barrier falls quickly for smaller islands: at a mean size of $0.5N_0$ it is only about 1.3 eV, or $20k_BT$. Even then the random walk in size needs about $3\times10^9$ times longer to cross the barrier than the time $\sigma^2/D$ in which the width relaxes, where $D$ is the rate at which an island exchanges atoms; loss within 1000 s would need $D\approx3\times10^{12}$ s$^{-1}$. The number stops being frozen only closer to $e^{-2}N_0$, where the barrier vanishes.

\section{What the model leaves out}

\textbf{Repulsion.} For two distant discs of area $S$, the cross term of (\ref{eq:U}) needs the Fourier transform of $k=k^2/k$, which is $-\nabla^2(1/2\pi r)=-1/2\pi r^3$. The interaction is $+\Lambda S^2/\pi d^3$. On a square lattice with the example's spacing of 327 nm, all neighbours together give 0.071 eV, about $1.1k_BT$. This energy is linear in the island's own $N$, so a common value is absorbed in $\lambda$. An island that lacked it altogether would shift by $\sigma^2\times0.071\,\text{eV}/(N_0k_BT)$, or 1\% of $N_0$, small beside the width.

\textbf{Rim entropy.} Let the rim make steps of any integer height $j$ at a cost $\beta b|j|$, with $b=4$ \AA. Since $\sum_je^{-x|j|}=\coth(x/2)$, $\beta$ falls by $(k_BT/b)\ln\coth(\beta b/2k_BT)=0.0008$ eV/\AA, and $N_0$ by 6\%. At fixed mean size, (\ref{eq:F2}) can be written
\begin{equation}
F''(\bar N)=\frac{\Lambda\bar R}{2\bar N^2}\left(1+\tfrac12\ln\frac{\bar N}{N_0}\right),
\end{equation}
where $\bar R$ is the radius at $\bar N$. The curvature rises by 3\% and the width falls by under 2\%. The temperature exponent suffers more. With $x=\beta b/k_BT=3.7$, the drop in $\beta$ is nearly $(2k_BT/b)e^{-x}$, which grows locally as $T^{1+x}=T^{4.7}$. The 3\% rise of the curvature grows at the same rate, which lowers the fixed-number exponent by about $\frac12\times0.033\times4.7\simeq0.08$, to 0.42. If the number is free, $N_0$ itself shrinks on heating, and the exponent falls from 0.38 to about 0.13. A small correction to the width can thus be a large one to its temperature dependence.

\textbf{Elastic softening.} $\Lambda$ also depends on temperature, and it acts the other way. At fixed mean size near $N_0$ and fixed $\beta$, $d\ln F''/d\ln\Lambda=1+\pi\beta/\Lambda=3.5$. If film and substrate moduli both fall by roughly $1.2\times10^{-4}$ per kelvin, then $d\ln\Lambda/d\ln T=-0.09$ and the fixed-number exponent rises by $\frac12\times3.5\times0.09\simeq0.16$, to 0.66; the free-number exponent rises to 0.78. Together with the rim entropy the two exponents become 0.58 and 0.52. The change of misfit by thermal expansion adds a further, smaller shift. The net sign of the departure from $\frac12$ is therefore not fixed by this model.

\textbf{Comparison with real islands.} The temperature is typical of InAs growth, and a diameter of a few tens of nm is of the right order, but $\beta$ was chosen and $R_0$ depends on it exponentially. Real InAs dots are usually several nm high, not two monolayers, so their $F(N)$ differs; the relation $\sigma^2=k_BT/F''$ carries over, the value of $W$ does not. The example's density, about $10^9$ cm$^{-2}$, is low; dots are often ten or more times denser. Ten times the density multiplies the repulsion by $10^{3/2}$, to about 2 eV, and uneven spacing could then broaden the distribution more than temperature does. The absence of intermixing with Ga is the assumption most surely broken. A misfit 10\% lower raises $N_0$ by a factor 3.2; at unchanged mean size the curvature is multiplied by $0.81\times(1-\frac12\ln3.24)=0.33$, and the width by about 1.7 as long as the number of islands stays fixed. It may not, because the barrier to dissolve an island is then only about 0.5 eV, or $8k_BT$. Elastic anisotropy may be as serious: the response of a cubic GaAs(001) half-space corresponds to $E\approx0.65$ eV/\AA$^3$ for $\mathbf k$ along [100] and 0.75 along [110], about 0.70 on average, stiffer in every direction than the 0.53 used above. At the same $\beta$ the average lowers $\Lambda$ to 0.057 eV/\AA\ and raises $N_0$ by a factor 4.7 (eightfold if 0.75 held in all directions). Islands of the original size would then lie at $0.21N_0$, with the curvature multiplied by 0.17 and a barrier of only 0.1 eV, so their number would not stay fixed. A measured width thus tests the $\sqrt T$ law only if atoms pass between islands fast enough to keep the sizes in equilibrium, and if composition, spacing, mean size, rim free energy and the elastic energy $\Lambda$ are known to stay nearly fixed as the temperature is changed.

\section*{Computed values}
\begin{verbatim}
film biaxial modulus (rough)        0.50 eV/A^3
misfit strain (rough)               0.07
island height, two monolayers       6.0 A
substrate Young modulus (rough)     0.53 eV/A^3
substrate Poisson ratio (rough)     0.31
rim width a                         6.0 A
rim energy beta (chosen)            0.060 eV/A
area per In atom in one layer       16.0 A^2
temperature                         750 K
thermal energy kT                   0.06463 eV
coverage in islands                 0.020 atoms per site
film force tau                      0.2100 eV/A
elastic line energy Lam             0.07521 eV/A
optimal radius R0                   184.66 A
optimal diameter                    36.93 nm
optimal atom number N0              13391
N0 by direct quadrature             13314
energy gain W                       27.777 eV
W/kT                                429.8
curvature F''(N0), formula          3.8725e-08 eV
curvature F''(N0), quadrature       3.8862e-08 eV
A: sigma, Gaussian formula          1291.9 atoms
A: sigma, exact 400 islands         1288.0 atoms
A: relative width sigma/N0          0.0965
A: diameter spread                  1.781 nm
A: skewness, exact                  0.0960
A: skewness, formula                0.0965
A: largest shape error / peak       0.0239
A: sigma exact at 650 K             1199.3 atoms
A: sigma exact at 850 K             1370.9 atoms
A: exponent of T between these      0.4983
A: sigma exact, mean size 0.7 N0    1087.4 atoms
A: sigma formula, mean size 0.7 N0  1090.7 atoms
A: barrier to dissolve an island    4.497 eV
A: the same barrier over kT         69.6
B: ln of peak density per site      -21.18
B: parameter y                      0.1970
B: peak/N0, exact sum               0.8025
B: peak/N0, Lambert formula         0.8026
B: sigma, exact sum                 1162.0 atoms
B: sigma, formula                   1161.1 atoms
B: exponent of T at 750 K           0.3844
B: y at 75 K (formal limit)        0.0189
B: peak/N0 at 75 K                 0.9811
B: exponent of T at 75 K           0.4903
B: peak lost above, same density    2800 K
island spacing                      3273 A
repulsion from all neighbours       0.0708 eV
size shift by repulsion / N0        0.0102
rim free energy drop by kinks       0.00079 eV/A
N0 factor from rim entropy          0.936
N0 factor, misfit 10% lower         3.24
stiff-direction modulus (rough)     0.75 eV/A^3
N0 factor with stiff modulus        8.01
\end{verbatim}
